# Tien-Gordon Direct Current Through a Harmonically Driven Tunnel Barrier: a program that tests the result

```python
"""
Result under test (Tien-Gordon): for V(t) = V0 + V1 cos(w t) across a weakly transmitting barrier,
    I_dc = sum_n J_n(alpha)^2 I_0(V0 + n hbar w / e),   alpha = e V1 / (hbar w),
where I_0(V) is the static current and J_n is the Bessel function.
Convention: V raises the electron energies of the left electrode by e V; current is
positive when electrons go from left to right.  A "label" is the energy of a state
measured from the Fermi level of its own electrode.
Units: eV, nm, V, A/cm2 for the oxide; hopping = hbar = e = 1 for the chains.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import jv, expn, expit

# ---------- 1. average of the drive phase over one period ----------
phase = 2 * np.pi * np.arange(256) / 256
orders = np.arange(-30, 31)
for strength, delay in [(0.7, 0.4), (1.7, 2.1), (4.0, 5.0)]:
    direct = np.mean(np.exp(-1j * strength * (np.sin(phase) - np.sin(phase - delay))))
    series = np.sum(jv(orders, strength)**2 * np.exp(-1j * orders * delay))
    assert abs(direct - series) < 1e-12

# ---------- 2. time evolution of two driven chains, all orders in the link ----------
chain_kT, chain_V0, chain_V1, chain_w = 0.1, 0.8, 2.5, 2.5


def chain_evolved_current(link, sites=80, steps=200, first=8, last=28):
    """Mean current out of the left chain between two whole numbers of periods."""
    single = -(np.eye(sites, k=1) + np.eye(sites, k=-1))
    level, vec = np.linalg.eigh(single)
    thermal = (vec * expit(-level / chain_kT)) @ vec.T
    zero = np.zeros((sites, sites))
    density = np.block([[thermal, zero], [zero, thermal]])
    full = np.block([[single, zero], [zero, single]])
    full[sites - 1, sites] = full[sites, sites - 1] = -link
    period = 2 * np.pi / chain_w
    dt = period / steps
    level, vec = np.linalg.eigh(full)
    kinetic = (vec * np.exp(-1j * level * dt)) @ vec.T
    left = np.concatenate([np.ones(sites), np.zeros(sites)])
    one_period = np.eye(2 * sites, dtype=complex)
    for k in range(steps):
        volt = chain_V0 + chain_V1 * np.cos(chain_w * (k + 0.5) * dt)
        half = np.exp(-0.5j * volt * dt * left)
        one_period = half[:, None] * (kinetic @ (half[:, None] * one_period))

    def left_charge(count):
        u = np.linalg.matrix_power(one_period, count)[:sites]
        return np.sum((u @ density) * u.conj()).real
    return (left_charge(first) - left_charge(last)) / ((last - first) * period)


def chain_static(volt):
    """Golden-rule static current divided by link^2, from the end-site densities."""
    low, high = max(-2.0, -2.0 - volt), min(2.0, 2.0 - volt)
    if high <= low:
        return 0.0

    def integrand(x):
        dens = np.sqrt(max(4 - x * x, 0) * max(4 - (x + volt)**2, 0)) / (4 * np.pi**2)
        return dens * (expit(-x / chain_kT) - expit(-(x + volt) / chain_kT))
    return 2 * np.pi * quad(integrand, low, high, limit=200, epsabs=1e-10)[0]


chain_sum = sum(jv(n, chain_V1 / chain_w)**2 * chain_static(chain_V0 + n * chain_w)
                for n in range(-8, 9))
chain_classical = np.mean([chain_static(chain_V0 + chain_V1 * np.cos(p))
                           for p in 2 * np.pi * (np.arange(128) + 0.5) / 128])
weak_link, strong_link = 0.04, 0.12
chain_weak = chain_evolved_current(weak_link) / weak_link**2
chain_strong = chain_evolved_current(strong_link) / strong_link**2
error_weak = abs(chain_weak / chain_sum - 1)
error_strong = abs(chain_strong / chain_sum - 1)
# the remaining difference is of higher order in the link
assert error_weak < 0.02, (chain_weak, chain_sum)
assert error_weak < error_strong, (error_weak, error_strong)
assert abs(chain_classical - chain_weak) > 0.2 * abs(chain_weak)

# ---------- 3. static current density of the oxide ----------
thickness, barrier, mass, temperature = 2.0, 2.0, 0.2, 300.0   # nm, eV, m0, K
V0, V1 = 0.2, 0.2                                              # V
infrared, clock = 28.3e12, 5.0e9                               # Hz
photon = const.h * infrared / const.e                          # eV
alpha = V1 / photon
hb2_2m0 = const.hbar**2 / (2 * const.m_e) / const.e * 1e18     # eV nm2
k_boltz = const.k / const.e                                    # eV/K
nodes, weights = np.polynomial.legendre.leggauss(400)


def transverse_weight(a, b):
    """Integral d2k/(2 pi)^2 of exp(-d [sqrt(a^2+k^2) + sqrt(b^2+k^2)]), in 1/nm2."""
    s, c, d = a + b, a * a - b * b, thickness
    return (np.exp(-d * s) * (s / d + 1 / d**2) - c * c * expn(3, d * s) / s**2) / (8 * np.pi)


for a, b in [(3.2, 3.2), (3.2, 2.4), (3.0, 1.0)]:
    scale = np.exp(thickness * (a + b))
    numeric = quad(lambda k: scale * k / (2 * np.pi) * np.exp(
        -thickness * (np.hypot(a, k) + np.hypot(b, k))), 0, 25, limit=200)[0]
    assert abs(numeric / (scale * transverse_weight(a, b)) - 1) < 1e-8


def static_density(volt, phi=barrier, m=mass, temp=temperature):
    """Static tunnel current density in A/cm2; volt may be an array."""
    volt = np.atleast_1d(np.asarray(volt, float))[:, None]
    kT = k_boltz * temp
    low = np.minimum(0, -volt) - 25 * kT
    high = np.maximum(0, -volt) + 25 * kT
    label = 0.5 * (high + low) + 0.5 * (high - low) * nodes
    kappa_left = np.sqrt(m * (phi - label) / hb2_2m0)
    kappa_right = np.sqrt(m * (phi - label - volt) / hb2_2m0)
    filling = expit(-label / kT) - expit(-(label + volt) / kT)
    integral = np.sum(weights * filling * transverse_weight(kappa_left, kappa_right), axis=1)
    return 2 * const.e**2 / const.h * integral * 0.5 * (high - low)[:, 0] * 1e14


side = np.arange(-8, 9)
side_weight = jv(side, alpha)**2


def driven_density(**changes):
    return np.sum(side_weight * static_density(V0 + side * photon, **changes))


J_static = static_density(V0)[0]
J_driven = driven_density()
angles = 2 * np.pi * (np.arange(64) + 0.5) / 64
J_classical = np.mean(static_density(V0 + V1 * np.cos(angles)))
assert np.isfinite(J_driven)

# first quantum correction to the classical average, from the fourth derivative
h = 0.1
fourth = np.dot([1, -4, 6, -4, 1], static_density(V0 + h * np.arange(-2, 3))) / h**4
correction = V1**2 * photon**2 * fourth / 48
# next order in V1 and in photon energy is a few per cent here
assert abs((J_driven - J_classical) / correction - 1) < 0.1

# clock frequency: thousands of sidebands must rebuild the classical average
clock_photon = const.h * clock / const.e
clock_alpha = V1 / clock_photon
top = int(clock_alpha) + 250
clock_orders = np.arange(-top, top + 1)
smooth = np.polynomial.Chebyshev.interpolate(static_density, 24, domain=[-0.05, 0.45])
J_clock = np.sum(jv(np.abs(clock_orders), clock_alpha)**2
                 * smooth(V0 + clock_orders * clock_photon))
assert abs(J_clock / J_classical - 1) < 1e-6

# ---------- 4. driven barrier solved as a multichannel scattering problem ----------
fermi = 5.0                                                    # eV, band filling of leads


def sidebands(volt, amplitude, uniform, span):
    """Transmission into each photon channel for an electron entering from the left
    at its Fermi level.  The drop is at mid-plane, or uniform through the barrier."""
    count = 50
    step = thickness / count
    hop = hb2_2m0 / mass / step**2
    chan = np.arange(-span, span + 1)
    size = len(chan)
    unit = np.eye(size)
    neighbours = np.eye(size, k=1) + np.eye(size, k=-1)
    mixing = jv(chan[:, None] - chan[None, :], amplitude / photon)
    matrix = np.zeros((count * size, count * size), complex)
    for i in range(count):
        is_right = i >= count // 2
        rest = (float(is_right) - (i + 0.5) / count) if uniform else 0.0
        energy = chan * photon + (volt if is_right else 0.0)
        here = slice(i * size, (i + 1) * size)
        matrix[here, here] = (np.diag(energy - 2 * hop - barrier - volt * rest)
                              - 0.5 * amplitude * rest * neighbours)
        if i + 1 < count:
            after = slice((i + 1) * size, (i + 2) * size)
            link = mixing if i + 1 == count // 2 else unit
            matrix[after, here] = hop * link
            matrix[here, after] = hop * link.T
    ka_left = np.arccos(1 - (chan * photon + fermi) / (2 * hop))
    ka_right = np.arccos(1 - (chan * photon + volt + fermi) / (2 * hop))
    matrix[:size, :size] += np.diag(hop * np.exp(1j * ka_left))
    matrix[-size:, -size:] += np.diag(hop * np.exp(1j * ka_right))
    source = np.zeros(count * size, complex)
    source[span] = 1
    green = np.linalg.solve(matrix, source)[-size:]
    return 4 * hop**2 * np.sin(ka_right) * np.sin(ka_left[span]) * np.abs(green)**2


span = 10
channels = np.arange(-span, span + 1)
scatter = {}
for name, uniform in [("mid-plane", False), ("uniform", True)]:
    driven = sidebands(V0, V1, uniform, span)
    shifted = np.array([sidebands(V0 + n * photon, 0.0, uniform, 0)[0] for n in channels])
    predicted = jv(channels, alpha)**2 * shifted
    still = shifted[span]
    worst = np.max(np.abs(driven - predicted)) / np.max(predicted)
    scatter[name] = (still, worst, driven.sum() / predicted.sum() - 1,
                     (driven.sum() - still) / (predicted.sum() - still))
# fixed-label matrix elements give the sidebands well at this photon energy, but for a
# uniform drop their error in the rectified current is comparable to the quantum excess
# over the classical average; that error grows with photon energy even at fixed V1
assert scatter["mid-plane"][1] < 0.01, scatter
assert scatter["uniform"][1] < 0.03, scatter

# ---------- 5. size of neglected effects ----------
eps_optical = 4.0                                              # rough, electronic part; lattice modes can lower it at the infrared frequency
terms = np.arange(1, 4001)
partial = np.cumsum((-1.0)**(terms + 1) / terms)
image_sum = 0.5 * (partial[-1] + partial[-2])
assert abs(image_sum - np.log(2)) < 1e-6
image = const.e / (4 * np.pi * const.epsilon_0) * 1e9 / eps_optical / thickness * image_sum
kappa = np.sqrt(mass * barrier / hb2_2m0)
traversal = mass * const.m_e * thickness * 1e-9 / (const.hbar * kappa * 1e9)
displacement = (2 * np.pi * infrared * const.epsilon_0 * eps_optical * V1
                / (thickness * 1e-9) * 1e-4)
peak_field = (V0 + V1) / thickness * 10

# ---------- output ----------
print(f"chain: V0, V1, photon, kT = {chain_V0}, {chain_V1}, {chain_w}, {chain_kT} (hopping)")
print(f"chain: Bessel sum / link^2          = {chain_sum:.5f} (e hopping/hbar)")
print(f"chain: time evolution, link {weak_link:.2f}    = {chain_weak:.5f} (same unit)")
print(f"chain: time evolution, link {strong_link:.2f}    = {chain_strong:.5f} (same unit)")
print(f"chain: classical time average       = {chain_classical:.5f} (same unit)")
print(f"oxide thickness                     = {thickness:.1f} nm")
print(f"barrier height                      = {barrier:.1f} eV")
print(f"tunnelling mass                     = {mass:.2f} m0")
print(f"temperature                         = {temperature:.0f} K")
print(f"bias V0 and amplitude V1            = {V0:.2f} V, {V1:.2f} V")
print(f"infrared frequency                  = {infrared / 1e12:.1f} THz")
print(f"photon energy                       = {photon:.5f} eV")
print(f"alpha                               = {alpha:.4f}")
print(f"decay constant at Fermi level       = {kappa:.3f} 1/nm")
print("n, J_n^2, shifted voltage (V), static J (A/cm2), product (A/cm2):")
for n in range(-4, 5):
    shifted_J = static_density(V0 + n * photon)[0]
    w = jv(n, alpha)**2
    print(f"  {n:+d}  {w:.5f}  {V0 + n * photon:+.4f}  {shifted_J:+.3f}  {w * shifted_J:+.3f}")
print(f"static J at V0                      = {J_static:.4f} A/cm2")
print(f"driven dc J, Bessel sum             = {J_driven:.4f} A/cm2")
print(f"rectified part                      = {J_driven - J_static:.4f} A/cm2")
print(f"classical time average              = {J_classical:.4f} A/cm2")
print(f"quantum minus classical             = {J_driven - J_classical:.5f} A/cm2")
print(f"fourth-derivative estimate of it    = {correction:.5f} A/cm2")
print(f"clock frequency                     = {clock / 1e9:.1f} GHz")
print(f"clock photon energy                 = {clock_photon * 1e6:.3f} micro-eV")
print(f"clock alpha                         = {clock_alpha:.1f}")
print(f"clock dc J, Bessel sum              = {J_clock:.4f} A/cm2")
for name, (still, worst, total, excess) in scatter.items():
    print(f"{name} drop: static transmission = {still:.3e}")
    print(f"  worst sideband error / largest sideband = {100 * worst:.3f} %")
    print(f"  error of total driven transmission      = {100 * total:+.3f} %")
    print(f"  drive-induced change, solved / formula  = {excess:.4f}")
print(f"traversal time, omega x time        = {traversal * 1e15:.3f} fs, "
      f"{2 * np.pi * infrared * traversal:.3f}")
print(f"optical permittivity (rough input)  = {eps_optical:.1f}")
print(f"image lowering at mid-plane         = {image:.4f} eV")
print(f"driven J factor if the whole barrier drops by only that (full image profile gives far more) = {driven_density(phi=barrier - image) / J_driven:.3f}")
print(f"driven J factor for mass 0.15 m0    = {driven_density(m=0.15) / J_driven:.3f}")
print(f"driven J factor at 358 K            = {driven_density(temp=358.0) / J_driven:.4f}")
print(f"displacement current amplitude      = {displacement:.3e} A/cm2")
print(f"displacement / driven dc current    = {displacement / J_driven:.3e}")
print(f"peak oxide field                    = {peak_field:.2f} MV/cm")
print("done: every assertion held")
```

It prints:

```
chain: V0, V1, photon, kT = 0.8, 2.5, 2.5, 0.1 (hopping)
chain: Bessel sum / link^2          = 0.15210 (e hopping/hbar)
chain: time evolution, link 0.04    = 0.15143 (same unit)
chain: time evolution, link 0.12    = 0.14584 (same unit)
chain: classical time average       = 0.01201 (same unit)
oxide thickness                     = 2.0 nm
barrier height                      = 2.0 eV
tunnelling mass                     = 0.20 m0
temperature                         = 300 K
bias V0 and amplitude V1            = 0.20 V, 0.20 V
infrared frequency                  = 28.3 THz
photon energy                       = 0.11704 eV
alpha                               = 1.7088
decay constant at Fermi level       = 3.240 1/nm
n, J_n^2, shifted voltage (V), static J (A/cm2), product (A/cm2):
  -4  0.00037  -0.2682  -710.269  -0.261
  -3  0.00745  -0.1511  -390.747  -2.911
  -2  0.08061  -0.0341  -87.186  -7.028
  -1  0.33439  +0.0830  +212.840  +71.171
  +0  0.15436  +0.2000  +521.512  +80.499
  +1  0.33439  +0.3170  +851.615  +284.769
  +2  0.08061  +0.4341  +1217.462  +98.134
  +3  0.00745  +0.5511  +1636.007  +12.189
  +4  0.00037  +0.6682  +2128.282  +0.781
static J at V0                      = 521.5122 A/cm2
driven dc J, Bessel sum             = 537.3627 A/cm2
rectified part                      = 15.8505 A/cm2
classical time average              = 537.2670 A/cm2
quantum minus classical             = 0.09564 A/cm2
fourth-derivative estimate of it    = 0.09253 A/cm2
clock frequency                     = 5.0 GHz
clock photon energy                 = 20.678 micro-eV
clock alpha                         = 9672.0
clock dc J, Bessel sum              = 537.2670 A/cm2
mid-plane drop: static transmission = 1.037e-05
  worst sideband error / largest sideband = 0.044 %
  error of total driven transmission      = +0.002 %
  drive-induced change, solved / formula  = 1.0008
uniform drop: static transmission = 1.035e-05
  worst sideband error / largest sideband = 0.384 %
  error of total driven transmission      = +0.012 %
  drive-induced change, solved / formula  = 1.0053
traversal time, omega x time        = 1.066 fs, 0.190
optical permittivity (rough input)  = 4.0
image lowering at mid-plane         = 0.1248 eV
driven J factor if the whole barrier drops by only that (full image profile gives far more) = 1.470
driven J factor for mass 0.15 m0    = 4.898
driven J factor at 358 K            = 1.0047
displacement current amplitude      = 6.298e+07 A/cm2
displacement / driven dc current    = 1.172e+05
peak oxide field                    = 2.00 MV/cm
done: every assertion held
```
